# The Bernard–Duraffourg Condition for Optical Gain in a Quantum Well

## Definitions and conventions

An electron can occupy a conduction state of energy $E_c$ or a valence state of energy $E_v<E_c$. Light of photon energy $\omega=E_c-E_v$ connects the two. The algebra is in atomic units, so $\hbar$, the electron mass and the elementary charge are one, and $T$ stands for $k_BT$. Numbers are in eV and Å.

All energies are electron energies, and $f_c$ and $f_v$ are both electron occupations; the hole occupation is $1-f_v$. Under pumping, scattering within each band is assumed fast compared with recombination between bands. Each band then has its own quasi-Fermi level. A common temperature is a further assumption, reasonable when both bands exchange energy quickly with the same lattice:

$$f_c=\frac{1}{e^{a}+1},\quad a=\frac{E_c-F_c}{T};\qquad f_v=\frac{1}{e^{b}+1},\quad b=\frac{E_v-F_v}{T}.$$

Write $\Delta F=F_c-F_v$. Gain means that stimulated emission exceeds absorption. The result is that, for $T>0$, a transition amplifies light if and only if

$$\omega<\Delta F .$$

This concerns the inverted transition alone. A laser must also overcome scattering, mirror and other losses, and so needs a definite positive gain.

## Emission and absorption for one pair of states

Let the light mode have volume $V$, refractive index $n_r$ (taken as independent of frequency) and $n$ photons. Its vector potential is $\eta(\hat a e^{i\mathbf q\cdot\mathbf r}+\hat a^\dagger e^{-i\mathbf q\cdot\mathbf r})$ along the polarization. The energy of the mode fixes $\eta$. The mean square electric field is $\omega^2\eta^2(2n+1)$, and the electric and magnetic energies are equal, so

$$V\,\frac{n_r^2\omega^2\eta^2(2n+1)}{4\pi}=\omega\left(n+\tfrac12\right)
\quad\Rightarrow\quad \eta^2=\frac{2\pi}{n_r^2\omega V}.$$

The coupling is the vector potential times the electron momentum. Let $M$ be the magnitude of the momentum matrix element between the two states, along the polarization. Emission raises the photon number and has squared matrix element $\eta^2M^2(n+1)$; absorption lowers it and has $\eta^2M^2n$.

The Pauli principle supplies the occupation factors. Emission needs the conduction state filled and the valence state empty; absorption needs the reverse. For independent electrons the joint probabilities are products, and the golden rule gives

$$R_{\rm em}=K(n+1)f_c(1-f_v),\qquad R_{\rm abs}=K\,n\,f_v(1-f_c),$$

$$K=2\pi\eta^2M^2\,\delta(E_c-E_v-\omega).$$

The same $K$ appears in both rates because a matrix element and its reverse have the same modulus. Subtract and expand:

$$R_{\rm em}-R_{\rm abs}=Kf_c(1-f_v)+Kn\left[f_c-f_cf_v-f_v+f_vf_c\right].$$

The first term is spontaneous emission, which is present even at $n=0$ and does not amplify a signal. In the bracket the products cancel:

$$R_{\rm stim}=Kn\,(f_c-f_v).$$

Gain therefore requires $f_c>f_v$: the upper state must be more likely to be occupied than the lower one.

## From occupations to quasi-Fermi levels

Put the two Fermi functions over a common denominator:

$$f_c-f_v=\frac{e^b-e^a}{(e^a+1)(e^b+1)}.$$

Now use $e^b-e^a=2e^{(a+b)/2}\sinh[(b-a)/2]$ and $e^a+1=2e^{a/2}\cosh(a/2)$, with the same form for $b$. The exponential prefactors cancel. Moreover,

$$b-a=\frac{E_v-F_v-E_c+F_c}{T}=\frac{\Delta F-\omega}{T},$$

so that

$$f_c-f_v=\frac{\sinh\!\left[(\Delta F-\omega)/2T\right]}{2\cosh(a/2)\cosh(b/2)}.$$

The denominator is positive, and the hyperbolic sine has the sign of its argument. Hence $\omega<\Delta F$ gives gain, $\omega>\Delta F$ gives absorption, and equality gives transparency. This proves the condition in both directions. In equilibrium $\Delta F=0$, and every transition with $\omega>0$ absorbs.

The size of the inversion depends on more than $\Delta F-\omega$. As $T\to0$ at fixed energies, $f_c-f_v$ tends to one if $E_c<F_c$ and $E_v>F_v$. If instead both states lie below their quasi-Fermi levels, both are filled and the difference tends to zero, even when $\omega<\Delta F$. At finite temperature the sign is still positive in that case, but the gain can be exponentially small.

## The gain coefficient of the well

Take a well of width $L$ with infinite walls and one parabolic subband in each band. With the bulk valence edge at zero and the bulk gap $E_g$, the subband edges are

$$E_{c1}=E_g+\frac{\pi^2}{2m_eL^2},\qquad E_{v1}=-\frac{\pi^2}{2m_hL^2}.$$

The photon momentum is neglected, so the in-plane wave vector $k$ is conserved. The two electron energies are

$$E_c=E_{c1}+\frac{k^2}{2m_e},\qquad E_v=E_{v1}-\frac{k^2}{2m_h}.$$

With $E^*=E_{c1}-E_{v1}$ and $1/m_r=1/m_e+1/m_h$, their difference is

$$\omega=E^*+\frac{k^2}{2m_r}.$$

No transition exists below $E^*$. Let the light fill a well of area $S$, so $V=SL$, and let $M$ be independent of $k$. Including two spins and substituting $u=k^2/2m_r$, for which $k\,dk=m_r\,du$,

$$2\sum_k(f_c-f_v)\,\delta\!\left(E^*+\frac{k^2}{2m_r}-\omega\right)
=\frac{S}{\pi}\int_0^\infty k\,dk\,(\cdots)
=\frac{Sm_r}{\pi}(f_c-f_v)\,\Theta(\omega-E^*).$$

The occupations on the right are taken at the $k$ selected by $\omega$. The stimulated growth rate per photon is this sum times $2\pi\eta^2M^2$:

$$\frac{\dot n}{n}=\frac{4\pi^2M^2}{n_r^2\omega SL}\,\frac{Sm_r}{\pi}(f_c-f_v)\Theta
=\frac{4\pi m_rM^2}{n_r^2\omega L}(f_c-f_v)\Theta .$$

Light travels at speed $c/n_r$. Dividing by this speed gives growth per unit length:

$$g(\omega)=\frac{4\pi m_rM^2}{n_rc\,\omega L}\,(f_c-f_v)\,\Theta(\omega-E^*).$$

Gain thus occupies the window $E^*\le\omega<\Delta F$. As $k$ grows, $f_c$ falls and $f_v$ rises, so the inversion is largest at the edge. The well has gain somewhere if and only if $\Delta F>E^*$.

## The carrier density needed for transparency

Let the well be neutral, with $N$ electrons and $N$ holes per unit area. Define the filling depths $\mu_e=F_c-E_{c1}$ and $\mu_h=E_{v1}-F_v$; either may be negative. Counting electrons with both spins and setting $u=k^2/2m_e$,

$$N=\frac{m_e}{\pi}\int_0^\infty\frac{du}{e^{(u-\mu_e)/T}+1}
=\frac{m_eT}{\pi}\ln\!\left(1+e^{\mu_e/T}\right),$$

because the integrand is $-T\,d\ln(1+e^{(\mu_e-u)/T})/du$. The hole occupation has the same form, since $F_v-E_v=k^2/2m_h-\mu_h$. With $x_e=\pi N/(m_eT)$ and $x_h=\pi N/(m_hT)$, inversion gives

$$\mu_e=T\ln(e^{x_e}-1),\qquad \mu_h=T\ln(e^{x_h}-1),\qquad \Delta F=E^*+\mu_e+\mu_h.$$

At the edge $f_c=e^{\mu_e/T}/(1+e^{\mu_e/T})=1-e^{-x_e}$, and likewise $1-f_v=1-e^{-x_h}$. Therefore

$$(f_c-f_v)_{\rm edge}=1-e^{-x_e}-e^{-x_h}.$$

Transparency at the edge is reached when $e^{-x_e}+e^{-x_h}=1$. For equal masses $m$ this gives $N_{\rm tr}=mT\ln2/\pi$.

At low temperature and fixed $N$, $\mu_e\to\pi N/m_e$ and $\mu_h\to\pi N/m_h$. Electrons and holes fill the same range of $k$. The window width becomes $\pi N/m_r$, with inversion one throughout its interior. In this ideal model any nonzero density gives gain in the limit $T\to0$; at any finite temperature $N$ must still exceed $N_{\rm tr}$, which is proportional to $T$.

## A numerical well

Take round model parameters: $E_g=1$ eV, $L=60$ Å, $m_e=0.06$, $m_h=0.20$, $n_r=3.5$, $2M^2=12$ eV and a temperature of 300 K, for which $T=0.02585$ eV. The density is $N=2\times10^{-4}$ Å$^{-2}$. The reduced mass is $0.06\times0.20/0.26=0.04615$.

The confinement energies are 0.1741 eV for electrons and 0.0522 eV for holes, so

$$E^*=1+0.1741+0.0522=1.2263\ \text{eV}.$$

The density parameters are $x_e=3.087$ and $x_h=0.926$. They give

$$\mu_e=0.02585\,\ln(e^{3.087}-1)=0.0786\ \text{eV},$$

$$\mu_h=0.02585\,\ln(e^{0.926}-1)=0.0109\ \text{eV}.$$

The gain window is $0.0786+0.0109=0.0895$ eV wide and ends at $\Delta F=1.3158$ eV. Inserting each photon energy in the formulas gives:

| $\omega$ (eV) | $f_c$ | $f_v$ | $g$ ($10^{-5}$ Å$^{-1}$) |
|---|---|---|---|
| 1.2263 | 0.954 | 0.396 | 5.50 |
| 1.2563 | 0.895 | 0.462 | 4.18 |
| 1.2863 | 0.778 | 0.528 | 2.35 |
| 1.3158 | 0.593 | 0.593 | 0 |
| 1.3763 | 0.194 | 0.715 | −4.57 |

For the second row, $M^2/\omega=6/1.2563$ is a ratio of energies and $c=137.04$ in atomic units. With $L$ in Å,

$$g=\frac{4\pi(0.04615)(6/1.2563)}{3.5\times137.04\times60\ \text{Å}}\times0.4338
=4.18\times10^{-5}\ \text{Å}^{-1},$$

or about $4.2\times10^3$ cm$^{-1}$. This is the gain for light confined to the well. If a uniform mode fills a volume $V$ larger than $SL$, the factor $1/V$ in $\eta^2$ reduces the gain in proportion. For a nonuniform mode, the reduction also depends on the field strength at the well.

At the crossing both occupations are 0.593, not one half. Transparency requires them to be equal and does not fix their common value. In the last row absorption wins, although the conduction state is still 19% occupied.

Solving the transparency equation numerically gives $N_{\rm tr}=7.76\times10^{-5}$ Å$^{-2}$, or $7.8\times10^{11}$ cm$^{-2}$. At half this density $\Delta F=1.179$ eV. That exceeds the bulk gap of 1 eV but not $E^*$, so the well has no gain. The relevant threshold includes the confinement energies.

The second subbands were left out. In this well they lie three confinement energies beyond the first. At the same quasi-Fermi levels, the density formula gives a second hole subband population of 0.4% of the first; for electrons the fraction is about $10^{-8}$. The neglect is reasonable here, within the infinite-wall, parabolic model with one isotropic hole mass. It does not carry over to real wells. A barrier of 0.3 eV with the same mass lowers the electron confinement energy from 0.174 to 0.077 eV. Hole masses depend on direction, and a light-hole subband lies close to the first heavy-hole one. A rough estimate for a GaAs-like 60 Å well with finite barriers and uncoupled heavy and light holes puts 40 to 50% of the holes outside the first subband at this density and raises $N_{\rm tr}$ by 20 to 35%. The condition $\omega<\Delta F$ is unaffected; the numbers for $E^*$, $g$ and $N_{\rm tr}$ belong to the model.

## When the two bands have different temperatures

Suppose the bands have temperatures $T_c$ and $T_v$. The Fermi function still decreases with its argument, so $f_c>f_v$ now means

$$\frac{E_c-F_c}{T_c}<\frac{E_v-F_v}{T_v}.$$

This is no longer a condition on $\omega$ and $\Delta F$ alone. In the well, put $\kappa=\omega-E^*$. Since $k^2/2m_e=(m_r/m_e)\kappa$ and $k^2/2m_h=(m_r/m_h)\kappa$, the crossing obeys

$$\frac{(m_r/m_e)\kappa-\mu_e}{T_c}=\frac{\mu_h-(m_r/m_h)\kappa}{T_v}.$$

Multiply by $T_cT_v$ and collect $\kappa$:

$$\kappa=\frac{\mu_eT_v+\mu_hT_c}{(m_r/m_e)T_v+(m_r/m_h)T_c}.$$

For equal temperatures the denominator is $T$, because $m_r/m_e+m_r/m_h=1$, and $\kappa=\mu_e+\mu_h$ as before.

Now heat the holes of the example to 450 K, keeping both quasi-Fermi levels fixed; the hole density then changes. With $T_v=1.5T_c$,

$$\kappa=\frac{1.5(0.0786)+0.0109}{1.5(0.769)+0.231}=0.0930\ \text{eV}.$$

The crossing moves to 1.3193 eV, above $\Delta F=1.3158$ eV. At 1.3176 eV the inversion is $+0.015$, so there is gain although $\omega>\Delta F$. The common temperature is an essential assumption.

## Interactions and broadened lines

The condition does not depend on independent electrons. Let the Hamiltonian $H$ include interactions but conserve the electron numbers $N_c$ and $N_v$ of the two bands, apart from the weak coupling to the light. The quasi-equilibrium state is

$$\rho=\frac{1}{Z}\exp\!\left[-\frac{H-F_cN_c-F_vN_v}{T}\right].$$

Stimulated emission takes an eigenstate $i$ to an eigenstate $j$ with one electron fewer in the conduction band and one more in the valence band. The photon energy is $\omega=E_i-E_j$. Absorption on the same line runs from $j$ to $i$ with the same squared matrix element. The ratio of the two rates is therefore the ratio of the initial probabilities:

$$\frac{p_i}{p_j}=\exp\!\left[\frac{-(E_i-E_j)+F_c-F_v}{T}\right]
=e^{(\Delta F-\omega)/T}.$$

Each line amplifies precisely when $\omega<\Delta F$, where $\omega$ is now the transition energy of the interacting system. All these interband lines at a given $\omega$ have the same sign, so their sum obeys the same condition. Transitions that leave $N_c$ and $N_v$ unchanged are not included. For them the ratio is $e^{-\omega/T}$, so they always absorb and count among the losses. Interactions can also allow lines in which emission moves an electron from the valence to the conduction band while another electron gives up the energy. Their ratio is $e^{-(\Delta F+\omega)/T}$, so for $\Delta F\ge0$ they absorb as well and also count among the losses.

A simple treatment of broadening can violate this. Suppose the free-carrier inversion is convolved with a Lorentzian of half width $\gamma$:

$$G(\omega)=\int_{E^*}^{\infty}dE\,\frac{\gamma/\pi}{(E-\omega)^2+\gamma^2}\,\left[f_c(E)-f_v(E)\right].$$

A transition centred at $E$ then contributes at photon energy $\omega$ with the emission-to-absorption ratio $e^{(\Delta F-E)/T}$, instead of $e^{(\Delta F-\omega)/T}$. For $\gamma=0.005$ eV, numerical integration and root finding place the zero of $G$ nearest $\Delta F$ at 1.3136 eV, which is 0.0022 eV below $\Delta F$. At $\omega=\Delta F$ the absorbing transitions above outweigh the amplifying ones below. Much of the shift comes from the slowly decaying Lorentzian tail: cutting the integral 0.2 eV above $\Delta F$ reduces it to 0.0013 eV. The same tail gives $G$ a second zero near 1.17 eV, below which $G$ is negative, a spurious absorption under the edge $E^*$. The shift belongs to the convolution; the many-body relation for a common temperature places the change from interband gain to absorption at $\Delta F$.

Numbers in the example were calculated in double precision.
